# Debugging a numerical check: Hückel–London ring currents of naphthalene and anthracene by McWeeny's method

```python
"""Hueckel-London ring currents of benzene, naphthalene and anthracene.

Result under test: for equal regular hexagons and one resonance integral beta,
the linear-response ring currents divided by that of benzene are
  naphthalene         9/(2 sqrt5) + 15/(2 sqrt13) - 3
  anthracene outer    6/7 + 9/(28 sqrt2)
  anthracene central  36/(7 sqrt2) - 33/14
Symbols: theta_k = q * flux through ring k, q = -1 (electron charge);
kappa = second derivatives of the energy by theta, in units of |beta|;
a_C = coefficient of theta_C^2 in the energy/|beta| for a closed circuit C.
Atomic units; counterclockwise currents are positive, the field is along +z.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.constants import physical_constants

Q = -1.0
BETA = -0.1
BOND = 2.6
FIELD = 1.0e-4
AREA = 1.5 * np.sqrt(3.0) * BOND**2


def acene(number_of_rings):
    """Unit-bond coordinates, counterclockwise rings, adjacency matrix."""
    points, rings = [], []
    for k in range(number_of_rings):
        ring = []
        for m in range(6):
            angle = np.pi / 6 + m * np.pi / 3
            p = np.array([np.sqrt(3) * k + np.cos(angle), np.sin(angle)])
            found = [j for j, old in enumerate(points)
                     if np.linalg.norm(old - p) < 1e-6]
            if found:
                ring.append(found[0])
            else:
                points.append(p)
                ring.append(len(points) - 1)
        rings.append(ring)
    xy = np.array(points)
    distance = np.linalg.norm(xy[:, None] - xy[None, :], axis=2)
    return xy, rings, (abs(distance - 1) < 1e-6).astype(int)


def cut_hamiltonian(adjacency, rings, theta):
    """Hamiltonian/|beta| with phases on one peripheral bond per ring."""
    h = -adjacency.astype(complex)
    for ring, angle in zip(rings, theta):
        s, r = ring[0], ring[1]
        h[r, s] = -np.exp(1j * angle)
        h[s, r] = -np.exp(-1j * angle)
    return h


def energy(h):
    return 2 * np.linalg.eigvalsh(h)[:len(h) // 2].sum()


def mcweeny_matrix(adjacency, rings):
    """Perturbation formula: kappa, cut-bond orders, response terms."""
    e, c = np.linalg.eigh(-adjacency.astype(float))
    n = len(e) // 2
    gap = e[n:][None, :] - e[:n][:, None]
    orders, amplitudes = [], []
    for ring in rings:
        s, r = ring[0], ring[1]
        orders.append(2 * c[r, :n] @ c[s, :n])
        amplitudes.append(np.outer(c[s, :n], c[r, n:])
                          - np.outer(c[r, :n], c[s, n:]))
    response = np.array([[4 * np.sum(u * v / gap) for v in amplitudes]
                         for u in amplitudes])
    return 2 * np.diag(orders) - response, np.array(orders), response


def finite_difference_matrix(adjacency, rings, step=0.003):
    m = len(rings)
    unit = np.eye(m) * step
    result = np.zeros((m, m))
    for k in range(m):
        for l in range(m):
            for sk in (1, -1):
                for sl in (1, -1):
                    theta = sk * unit[k] + sl * unit[l]
                    result[k, l] += sk * sl * energy(
                        cut_hamiltonian(adjacency, rings, theta))
    return result / (4 * step**2)


def london_hamiltonian(xy, adjacency, field):
    """Full London Hamiltonian, xy in bohr, A = B x r / 2."""
    x, y = xy[:, 0], xy[:, 1]
    line = 0.5 * field * (np.outer(y, x) - np.outer(x, y))
    return BETA * adjacency * np.exp(1j * Q * line)


def bond_currents(h):
    """Element [r, s] is the charge current flowing from s to r."""
    _, c = np.linalg.eigh(h)
    occupied = c[:, :len(h) // 2]
    density = 2 * occupied.conj() @ occupied.T
    return 2 * Q * np.imag(h * density)


def circuits(number_of_rings):
    """All closed circuits of a linear acene: runs of adjacent rings."""
    return [tuple(range(i, j)) for i in range(number_of_rings)
            for j in range(i + 1, number_of_rings + 1)]


def atoms_left(rings, circuit, n):
    removed = set().union(*[set(rings[k]) for k in circuit])
    return [j for j in range(n) if j not in removed]


def circuit_coefficient(adjacency, keep):
    n = len(adjacency)
    sub = adjacency[np.ix_(keep, keep)]

    def integrand(y):
        top = np.linalg.det(1j * y * np.eye(len(keep)) - sub) if keep else 1.0
        bottom = np.linalg.det(1j * y * np.eye(n) - adjacency)
        return -np.real(top / bottom)
    return 2 * quad(integrand, 0, np.inf, epsabs=1e-11, epsrel=1e-10)[0] / np.pi


# Closed forms and reduced integrands, keyed by (number of rings, ring index)
Y, X = sp.symbols("y x", real=True)
T = Y**2
DEN3 = (T + 1) * (T + 2) * (T + 4) * (T**2 + 6*T + 1)
REDUCED = {
    (1, 0): (sp.Integer(1), (T + 1)**2 * (T + 4)),
    (2, 0): (T**2 + 3*T + 3, (T + 1) * (T**2 + 3*T + 1) * (T**2 + 7*T + 9)),
    (3, 0): (T**2 + 5*T + 3, DEN3),
    (3, 1): (T**2 + 3*T + 4, DEN3)}
CLOSED = {
    (1, 0): 1.0,
    (2, 0): 9 / (2 * np.sqrt(5)) + 15 / (2 * np.sqrt(13)) - 3,
    (3, 0): 6 / 7 + 9 / (28 * np.sqrt(2)),
    (3, 1): 36 / (7 * np.sqrt(2)) - 33 / 14}


def characteristic_polynomial(adjacency, keep):
    if not keep:
        return sp.Integer(1)
    matrix = sp.Matrix(adjacency[np.ix_(keep, keep)].tolist())
    return matrix.charpoly(X).as_expr()


# Benzene energy law at finite flux, against diagonalization
_, benzene_rings, benzene_adjacency = acene(1)
for test_angle in (0.2, 0.9, 1.7):
    direct = energy(cut_hamiltonian(benzene_adjacency, benzene_rings,
                                    [test_angle]))
    assert abs(direct + 8 * np.cos(test_angle / 6)) < 1e-11

current_unit = physical_constants["atomic unit of current"][0]
field_unit = physical_constants["atomic unit of mag. flux density"][0]
to_nanoampere_per_tesla = current_unit / field_unit * 1e9

print(f"beta = {BETA:.3f} hartree; bond length = {BOND:.2f} bohr")
print(f"field = {FIELD:.1e} a.u.; hexagon area = {AREA:.4f} bohr^2")
print(f"1 a.u. of current/field = {to_nanoampere_per_tesla:.4f} nA/T")

relative = {}
for count, name in ((1, "benzene"), (2, "naphthalene"), (3, "anthracene")):
    xy, rings, adjacency = acene(count)
    n = len(adjacency)
    kappa, orders, response = mcweeny_matrix(adjacency, rings)
    assert np.allclose(kappa, finite_difference_matrix(adjacency, rings),
                       atol=1e-5, rtol=0)

    # Circuit integrals must reproduce every element of kappa
    coefficient = {}
    from_circuits = np.zeros((count, count))
    for circuit in circuits(count):
        keep = atoms_left(rings, circuit, n)
        coefficient[circuit] = circuit_coefficient(adjacency, keep)
        for k in circuit:
            for l in circuit:
                from_circuits[k, l] += 2 * coefficient[circuit]
    assert np.allclose(kappa, from_circuits, atol=1e-8, rtol=0)

    # Gauge equivalence at a flux that is not small
    large_field = 0.8 / AREA
    full = london_hamiltonian(xy * BOND, adjacency, large_field)
    reduced = cut_hamiltonian(adjacency, rings, [Q * 0.8] * count)
    assert np.allclose(np.linalg.eigvalsh(full),
                       abs(BETA) * np.linalg.eigvalsh(reduced), atol=1e-12)

    # Every bond current: full London calculation against ring currents
    ring_current = -abs(BETA) * FIELD * AREA * kappa.sum(axis=1)
    predicted = np.zeros((n, n))
    for ring, value in zip(rings, ring_current):
        for m in range(6):
            s, r = ring[m], ring[(m + 1) % 6]
            predicted[r, s] += value
            predicted[s, r] -= value
    for shift in (np.zeros(2), np.array([3.1, -4.7])):
        measured = bond_currents(
            london_hamiltonian(xy * BOND + shift, adjacency, FIELD))
        assert np.max(abs(measured - predicted)) < 1e-5 * max(abs(ring_current))
        assert np.max(abs(measured.sum(axis=1))) < 1e-12

    # Symbolic reduction and closed forms
    whole = characteristic_polynomial(adjacency, list(range(n)))
    for k in range((count + 1) // 2):
        numerator = sum(len(circuit) * characteristic_polynomial(
            adjacency, atoms_left(rings, circuit, n))
            for circuit in circuits(count) if k in circuit)
        top, bottom = REDUCED[(count, k)]
        difference = (numerator.subs(X, sp.I * Y) * bottom
                      + top * whole.subs(X, sp.I * Y))
        assert sp.expand(difference) == 0
        ratio = 4.5 * kappa[k].sum()
        assert abs(ratio - CLOSED[(count, k)]) < 1e-10
        relative[(count, k)] = ratio

    print(f"{name}: characteristic polynomial = {sp.factor(whole)}")
    for k in range((count + 1) // 2):
        print(f"  ring {k+1}: cut-bond order = {orders[k]:.6f}; "
              f"response term = {response[k, k]:.6f}")
        print(f"  ring {k+1}: kappa row = "
              + ", ".join(f"{v:.6f}" for v in kappa[k])
              + f"; sum = {kappa[k].sum():.6f}")
    for circuit, value in coefficient.items():
        label = "+".join(str(k + 1) for k in circuit)
        print(f"  circuit {label}: a_C = {value:.6f}; "
              f"9 n_C a_C = {9*len(circuit)*value:.6f}")
    for k in range((count + 1) // 2):
        susceptibility = ring_current[k] / FIELD
        print(f"  ring {k+1}: current/benzene = {relative[(count, k)]:.6f}")
        print(f"  ring {k+1}: current/field = {susceptibility:.5f} a.u. = "
              f"{susceptibility*to_nanoampere_per_tesla:.3f} nA/T")

assert abs(mcweeny_matrix(benzene_adjacency, benzene_rings)[0][0, 0]
           - 2 / 9) < 1e-12
assert round(relative[(2, 0)], 3) == 1.093
assert round(relative[(3, 0)], 3) == 1.084
assert round(relative[(3, 1)], 3) == 1.279
shared = relative[(3, 1)] - relative[(3, 0)]
print(f"anthracene shared-bond current/benzene = {shared:.6f}")
for label, posed, key in (("naphthalene", 1.093, (2, 0)),
                          ("anthracene outer", 1.085, (3, 0)),
                          ("anthracene central", 1.280, (3, 1))):
    print(f"{label}: posed = {posed:.3f}; computed = {relative[key]:.3f}; "
          f"posed - computed = {posed-relative[key]:.6f}")
print("all tests passed")
```

The run ends like this:

```
beta = -0.100 hartree; bond length = 2.60 bohr
field = 1.0e-04 a.u.; hexagon area = 17.5630 bohr^2
1 a.u. of current/field = 28.1794 nA/T
Traceback (most recent call last):
  File "check.py", line 214, in <module>
    assert sp.expand(difference) == 0
           ^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program, in its symbolic check. The variable x was declared real, but sympy's charpoly returns its polynomial in a new symbol of the same name without that assumption, so the substitution x = iy left the polynomial unchanged and the test failed already for benzene, where the identity is easily confirmed by hand. The characteristic polynomial is now rebuilt from its coefficients in the program's own symbol, so the substitution acts. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -116,5 +116,5 @@
 def circuit_coefficient(adjacency, keep):
     n = len(adjacency)
-    sub = adjacency[np.ix_(keep, keep)]
+    sub = adjacency[np.ix_(keep, keep)] if keep else None
 
     def integrand(y):
@@ -126,5 +126,5 @@
 
 # Closed forms and reduced integrands, keyed by (number of rings, ring index)
-Y, X = sp.symbols("y x", real=True)
+X, Y = sp.symbols("x y")
 T = Y**2
 DEN3 = (T + 1) * (T + 2) * (T + 4) * (T**2 + 6*T + 1)
@@ -142,8 +142,11 @@
 
 def characteristic_polynomial(adjacency, keep):
+    """det(x - adjacency) of the kept atoms, built in the symbol X."""
     if not keep:
         return sp.Integer(1)
     matrix = sp.Matrix(adjacency[np.ix_(keep, keep)].tolist())
-    return matrix.charpoly(X).as_expr()
+    coefficients = matrix.charpoly().all_coeffs()
+    degree = len(coefficients) - 1
+    return sum(value * X**(degree - j) for j, value in enumerate(coefficients))
 
 
```

After the repair:

```
beta = -0.100 hartree; bond length = 2.60 bohr
field = 1.0e-04 a.u.; hexagon area = 17.5630 bohr^2
1 a.u. of current/field = 28.1794 nA/T
benzene: characteristic polynomial = (x - 2)*(x - 1)**2*(x + 1)**2*(x + 2)
  ring 1: cut-bond order = 0.666667; response term = 1.111111
  ring 1: kappa row = 0.222222; sum = 0.222222
  circuit 1: a_C = 0.111111; 9 n_C a_C = 1.000000
  ring 1: current/benzene = 1.000000
  ring 1: current/field = -0.39029 a.u. = -10.998 nA/T
naphthalene: characteristic polynomial = (x - 1)*(x + 1)*(x**2 - x - 3)*(x**2 - x - 1)*(x**2 + x - 3)*(x**2 + x - 1)
  ring 1: cut-bond order = 0.554700; response term = 0.932019
  ring 1: kappa row = 0.177382, 0.065415; sum = 0.242797
  circuit 1: a_C = 0.055983; 9 n_C a_C = 0.503849
  circuit 1+2: a_C = 0.032708; 9 n_C a_C = 0.588738
  circuit 2: a_C = 0.055983; 9 n_C a_C = 0.503849
  ring 1: current/benzene = 1.092587
  ring 1: current/field = -0.42642 a.u. = -12.016 nA/T
anthracene: characteristic polynomial = (x - 2)*(x - 1)**2*(x + 1)**2*(x + 2)*(x**2 - 2)**2*(x**2 - 2*x - 1)*(x**2 + 2*x - 1)
  ring 1: cut-bond order = 0.535364; response term = 0.918496
  ring 1: kappa row = 0.152232, 0.062062, 0.026690; sum = 0.240984
  ring 2: cut-bond order = 0.606092; response term = 1.051994
  ring 2: kappa row = 0.062062, 0.160189, 0.062062; sum = 0.284313
  circuit 1: a_C = 0.045085; 9 n_C a_C = 0.405765
  circuit 1+2: a_C = 0.017686; 9 n_C a_C = 0.318347
  circuit 1+2+3: a_C = 0.013345; 9 n_C a_C = 0.360315
  circuit 2: a_C = 0.031377; 9 n_C a_C = 0.282396
  circuit 2+3: a_C = 0.017686; 9 n_C a_C = 0.318347
  circuit 3: a_C = 0.045085; 9 n_C a_C = 0.405765
  ring 1: current/benzene = 1.084427
  ring 1: current/field = -0.42324 a.u. = -11.927 nA/T
  ring 2: current/benzene = 1.279406
  ring 2: current/field = -0.49934 a.u. = -14.071 nA/T
anthracene shared-bond current/benzene = 0.194979
naphthalene: posed = 1.093; computed = 1.093; posed - computed = 0.000413
anthracene outer: posed = 1.085; computed = 1.084; posed - computed = 0.000573
anthracene central: posed = 1.280; computed = 1.279; posed - computed = 0.000594
all tests passed
```
